\section*{Gaussian propagation: error bound and Ehrenfest time}

\subsection*{Premises}

\textbf{Student.} A Gaussian riding on a classical orbit is supposed to describe heavy nuclei. Which equation does it approximate, in which norm, and for how long?

\textbf{Lecturer.} We need three premises. The first is the model: one nuclear coordinate of mass $\mu$ moves on one electronic surface, and the couplings to other surfaces are omitted. Measure lengths in a unit $\ell$ and energies in a unit $E_*$, both fixed by the surface, and times in the unit $\ell\sqrt{\mu/E_*}$. The Schr\"odinger equation on the real line becomes
\begin{equation}\label{eq:se}
i\varepsilon\,\partial_t\psi=H\psi,\qquad
H=-\frac{\varepsilon^2}{2}\,\partial_x^2+V(x),\qquad
\varepsilon=\frac{\hbar}{\ell\sqrt{\mu E_*}} .
\end{equation}
Heavy nuclei mean small $\varepsilon$. We take $0<\varepsilon\le1$ and $t\ge0$. The error is the distance from the solution of \eqref{eq:se} in the $L^2$ norm $\|\cdot\|$, with the phase included.

The second premise is that $V$ is real, smooth and bounded below, and that for some $b\ge0$ the function $V$ and each of its derivatives is bounded by a constant times $e^{b|x|}$. A Schr\"odinger operator with a smooth potential that is bounded below is essentially self-adjoint on the smooth functions of compact support. Hence $e^{-iHt/\varepsilon}$ is unitary. The growth condition puts every polynomial times a Gaussian in the domain of $H$.

The third premise concerns the classical orbit and its action,
\begin{equation}\label{eq:orbit}
\dot q=p,\qquad \dot p=-V'(q),\qquad \dot S=\tfrac12p^2-V(q),\qquad S(0)=0 .
\end{equation}
The initial data do not depend on $\varepsilon$, and $q(t)$ stays in a bounded interval. Together with the second premise this gives constants $M_n$ such that
\begin{equation}\label{eq:Mn}
|V^{(n)}(q(t)+z)|\le M_n\,e^{b|z|}\qquad\text{for all real $z$ and all $t\ge0$.}
\end{equation}

\textbf{Student.} Why carry that exponential? You could assume a bounded third derivative.

\textbf{Lecturer.} That would exclude the Morse potential, whose derivatives grow exponentially on the repulsive side. Condition \eqref{eq:Mn} is enough to control the Taylor remainders about the orbit,
\begin{equation}\label{eq:taylor}
R_n(z)=V(q+z)-\sum_{j=0}^{n-1}\frac{V^{(j)}(q)}{j!}\,z^j,\qquad
|R_n(z)|\le\frac{M_n}{n!}\,|z|^n e^{b|z|} .
\end{equation}
The inequality follows from Lagrange's form of the remainder, in which $V^{(n)}$ is evaluated between $q$ and $q+z$. The $R_n$ depend on time through $q$.

\subsection*{The moving frame and the Gaussian}

\textbf{Student.} You expand the potential about a single point, yet the wave function is spread over the whole line. What makes the expansion legitimate?

\textbf{Lecturer.} We keep the remainder and estimate it. First pass to a frame that moves with the orbit and is magnified by $\varepsilon^{-1/2}$. For a function $f(y,t)$ put
\begin{equation}\label{eq:frame}
(Uf)(x,t)=\varepsilon^{-1/4}\,e^{i[S+p(x-q)]/\varepsilon}f(y,t),\qquad
y=\frac{x-q}{\sqrt\varepsilon} .
\end{equation}
Since $dx=\sqrt\varepsilon\,dy$, the norm of $Uf$ in $x$ equals the norm of $f$ in $y$. The chain rule gives
\begin{equation}
\begin{aligned}
i\varepsilon\,\partial_t\,Uf&=U\Big[\big(-\dot S+p\dot q-\sqrt\varepsilon\,\dot p\,y\big)f
-i\sqrt\varepsilon\,\dot q\,\partial_yf+i\varepsilon\,\partial_tf\Big],\\
H\,Uf&=U\Big[\big(\tfrac12p^2+V(q+\sqrt\varepsilon\,y)\big)f
-i\sqrt\varepsilon\,p\,\partial_yf-\tfrac12\varepsilon\,\partial_y^2f\Big].
\end{aligned}
\end{equation}
Subtract the second line from the first and use \eqref{eq:orbit}. The terms with $\partial_yf$ cancel. The factors that multiply $f$ add up to $V(q)+\sqrt\varepsilon\,V'(q)y-V(q+\sqrt\varepsilon\,y)$, which equals $-\tfrac12\varepsilon V''(q)y^2-R_3(\sqrt\varepsilon\,y)$. Therefore
\begin{equation}\label{eq:key}
\begin{aligned}
(i\varepsilon\,\partial_t-H)\,Uf&=U\big[\varepsilon\,\mathcal Lf-R_3(\sqrt\varepsilon\,y)f\big],\\
\mathcal L&=i\,\partial_t+\tfrac12\partial_y^2-\tfrac12V''(q)\,y^2 .
\end{aligned}
\end{equation}
This is an identity, and $\mathcal L$ does not contain $\varepsilon$.

\textbf{Student.} But $\mathcal Lf=0$ describes an oscillator whose spring constant varies in time and may be negative. Why should a Gaussian solve it?

\textbf{Lecturer.} Take complex solutions $Q$, $P$ of the linearised classical equations, with initial values independent of $\varepsilon$:
\begin{equation}\label{eq:QP}
\dot Q=P,\qquad \dot P=-V''(q)\,Q,\qquad \bar QP-\bar PQ=2i .
\end{equation}
The bar means complex conjugation. The first two equations make the time derivative of $\bar QP-\bar PQ$ vanish, so the third holds at all times if it holds at $t=0$. It implies $Q\ne0$ and $\mathrm{Im}(P/Q)=1/|Q|^2$. Define
\begin{equation}\label{eq:phi0}
\varphi_0=\pi^{-1/4}Q^{-1/2}\exp\Big(\frac{iP}{2Q}\,y^2\Big),\qquad
|\varphi_0|^2=\frac{e^{-y^2/|Q|^2}}{\sqrt\pi\,|Q|},
\end{equation}
with the square root continued continuously in time. The second formula shows that $\|\varphi_0\|=1$. From \eqref{eq:QP}, the derivative of $P/Q$ is $-V''(q)-P^2/Q^2$, and so
\begin{equation}
\begin{aligned}
i\,\partial_t\varphi_0&=\Big[-\frac{iP}{2Q}+\frac12\Big(V''(q)+\frac{P^2}{Q^2}\Big)y^2\Big]\varphi_0,\\
\tfrac12\partial_y^2\varphi_0&=\Big[\frac{iP}{2Q}-\frac{P^2}{2Q^2}\,y^2\Big]\varphi_0 .
\end{aligned}
\end{equation}
The sum is $\tfrac12V''(q)y^2\varphi_0$, which proves $\mathcal L\varphi_0=0$. Our Gaussian is $\psi_G=U\varphi_0$. Its position has mean $q$ and standard deviation $\sqrt{\varepsilon/2}\,|Q|$. From now on $\psi$ is the solution of \eqref{eq:se} with $\psi(0)=\psi_G(0)$.

\subsection*{From the residual to the error}

\textbf{Student.} So $\psi_G$ satisfies the equation up to a residual. A small residual need not mean a small error, because the dynamics could amplify it.

\textbf{Lecturer.} Unitarity excludes that. Let $u(t)$ be continuously differentiable in $L^2$ and lie in the domain of $H$, with $u(0)=\psi(0)$ and a continuous residual $r=(i\varepsilon\,\partial_t-H)u$. Polynomials times Gaussians with smoothly varying parameters meet these conditions of regularity. Then
\begin{equation}
\frac{d}{ds}\Big[e^{iHs/\varepsilon}u(s)\Big]=-\frac i\varepsilon\,e^{iHs/\varepsilon}r(s).
\end{equation}
Integrate from $0$ to $t$ and apply $e^{-iHt/\varepsilon}$. The result is Duhamel's formula,
\begin{equation}
u(t)-\psi(t)=-\frac i\varepsilon\int_0^te^{-iH(t-s)/\varepsilon}\,r(s)\,ds .
\end{equation}
The propagator preserves the norm of each $r(s)$, so the triangle inequality gives
\begin{equation}\label{eq:duhamel}
\|\psi(t)-u(t)\|\le\frac1\varepsilon\int_0^t\|r(s)\|\,ds .
\end{equation}
For $u=\psi_G$, equation \eqref{eq:key} gives $r=-U[R_3(\sqrt\varepsilon\,y)\varphi_0]$, whence
\begin{equation}\label{eq:B1}
\|\psi(t)-\psi_G(t)\|\le B_1(t):=\frac1\varepsilon\int_0^t\|R_3(\sqrt\varepsilon\,y)\,\varphi_0\|\,ds .
\end{equation}

\textbf{Student.} Now you have $1/\varepsilon$ in front, and a remainder that may grow exponentially in the tails. Both work against you.

\textbf{Lecturer.} The cubic remainder supplies $\varepsilon^{3/2}$, and the Gaussian controls the tails. Insert \eqref{eq:taylor} and \eqref{eq:phi0}, and substitute $y=|Q|\xi$:
\begin{equation}\label{eq:G}
\begin{aligned}
\|R_3(\sqrt\varepsilon\,y)\varphi_0\|&\le\frac{M_3}{6}\,\varepsilon^{3/2}|Q|^3\,G\big(b\sqrt\varepsilon\,|Q|\big),\\
G(\kappa)^2&=\frac1{\sqrt\pi}\int_{-\infty}^{\infty}\xi^6e^{-\xi^2+2\kappa|\xi|}\,d\xi .
\end{aligned}
\end{equation}
The positive function $G$ is finite for every $\kappa$ and increases with $\kappa$. The sixth moment of the Gaussian gives $G(0)^2=15/8$. Thus
\begin{equation}\label{eq:B2}
B_1(t)\le B_2(t):=\frac{M_3}{6}\sqrt\varepsilon\int_0^tG\big(b\sqrt\varepsilon\,|Q(s)|\big)\,|Q(s)|^3\,ds .
\end{equation}
Suppose that the width condition $\sqrt\varepsilon\,|Q(s)|\le1$ holds for $0\le s\le t$. Then $G$ is at most $G(b)$ under the integral, and we have the error bound
\begin{equation}\label{eq:main}
\|\psi(t)-\psi_G(t)\|\le C\sqrt\varepsilon\int_0^t|Q(s)|^3\,ds,\qquad C=\frac{M_3\,G(b)}{6} .
\end{equation}
The constant depends neither on $\varepsilon$ nor on $t$. If $|V'''|\le M_3$ on the whole line, we may put $b=0$ in \eqref{eq:G}. Then $C=(M_3/6)\sqrt{15/8}$, and the width condition is not needed. On a fixed time interval $Q$ is bounded, so the width condition holds for small $\varepsilon$ and the error is $O(\sqrt\varepsilon)$.

\subsection*{The Ehrenfest time}

\textbf{Student.} A fixed interval does not tell me how long I may wait. The time dependence is hidden in $Q$.

\textbf{Lecturer.} Under our premises there are positive constants $K$ and $\lambda$ with
\begin{equation}\label{eq:growth}
|Q(t)|\le Ke^{\lambda t} .
\end{equation}
To see this, choose $\lambda>0$ with $\lambda^2\ge M_2$ and put $Z=\lambda^2|Q|^2+|P|^2$. Equations \eqref{eq:QP} give
\begin{equation}
\dot Z=2\big(\lambda^2-V''(q)\big)\,\mathrm{Re}(\bar QP)\le4\lambda^2|Q||P|\le2\lambda Z .
\end{equation}
Hence $Z(t)\le Z(0)e^{2\lambda t}$, and $K=\sqrt{Z(0)}/\lambda$ will do. What follows holds for any pair $K$, $\lambda$ that satisfies \eqref{eq:growth}, including one with a smaller rate. Define the Ehrenfest time of the Gaussian approximation, and a parameter that measures the distance from it, by
\begin{equation}\label{eq:tE}
t_E=\frac{\ln(1/\varepsilon)}{6\lambda},\qquad
\eta=\sqrt\varepsilon\,e^{3\lambda t}=e^{-3\lambda(t_E-t)} .
\end{equation}
For $t\le t_E$ we have $\sqrt\varepsilon\,|Q|\le K\varepsilon^{1/3}$, so the width condition holds once $\varepsilon\le K^{-3}$. Inserting \eqref{eq:growth} in \eqref{eq:main} then gives
\begin{equation}\label{eq:eta}
\|\psi(t)-\psi_G(t)\|\le CK^3\sqrt\varepsilon\;\frac{e^{3\lambda t}-1}{3\lambda}\le\frac{CK^3}{3\lambda}\,\eta .
\end{equation}

\textbf{Student.} Then the error tends to zero whenever $t<t_E$?

\textbf{Lecturer.} That does not follow. At $t=t_E-1$ the parameter $\eta$ equals $e^{-3\lambda}$, whatever $\varepsilon$ is. The bound tends to zero if $t_E-t\to\infty$. In particular, for fixed $0<\delta<1$,
\begin{equation}\label{eq:window}
\|\psi(t)-\psi_G(t)\|\le\frac{CK^3}{3\lambda}\,\varepsilon^{\delta/2}
\qquad\text{for}\quad 0\le t\le(1-\delta)\,\frac{\ln(1/\varepsilon)}{6\lambda} .
\end{equation}

\textbf{Student.} I distrust the 6. If $|Q|$ grows like $e^{\lambda t}$, the width reaches order one at $\ln(1/\varepsilon)/(2\lambda)$, which is three times later. At $t_E$ the packet is still narrow.

\textbf{Lecturer.} The remainder enters \eqref{eq:B1} divided by $\varepsilon$. For a packet of width $\sigma$ the cubic term therefore acts at a rate of order $\sigma^3/\varepsilon$. This rate is of order one when $\sigma$ is of order $\varepsilon^{1/3}$, and that is the width at $t_E$. To prove that the error itself can then stay away from zero, we need the corrections to the Gaussian.

\subsection*{Higher orders}

\textbf{Student.} Corrections in which basis? The oscillator keeps changing, so its instantaneous eigenfunctions will mix even without the cubic term.

\textbf{Lecturer.} Use Hagedorn's wave packets, which are built from $Q$ and $P$. Define the mutually adjoint operators
\begin{equation}
A=\frac{Q\,\partial_y-iPy}{\sqrt2},\qquad
A^\dagger=\frac{-\bar Q\,\partial_y+i\bar Py}{\sqrt2} .
\end{equation}
Differentiating \eqref{eq:phi0} gives $A\varphi_0=0$. The last relation in \eqref{eq:QP} gives
\begin{equation}
[A,A^\dagger]=-\frac i2\,(\bar QP-\bar PQ)=1,\qquad
y=\frac{QA^\dagger+\bar QA}{\sqrt2} .
\end{equation}
Put $\varphi_k=(A^\dagger)^k\varphi_0/\sqrt{k!}$, a polynomial of degree $k$ times $\varphi_0$. Induction with the commutator shows that $A\varphi_k=\sqrt k\,\varphi_{k-1}$. Moving the operators $A^\dagger$ across the scalar product then shows that the $\varphi_k$ are orthonormal. The formula for $y$ becomes
\begin{equation}\label{eq:rec}
y\,\varphi_k=\frac{Q\sqrt{k+1}\,\varphi_{k+1}+\bar Q\sqrt k\,\varphi_{k-1}}{\sqrt2} .
\end{equation}
Now commute the three terms of $\mathcal L$, in their order, with $A^\dagger$:
\begin{equation}
\sqrt2\,[\mathcal L,A^\dagger]=\big(V''(q)\bar Qy-i\bar P\,\partial_y\big)+i\bar P\,\partial_y-V''(q)\bar Qy=0 .
\end{equation}
Thus $\mathcal L\varphi_k=0$ for every $k$, and the quadratic part of the potential does not mix these functions. For time-dependent coefficients it follows that
\begin{equation}\label{eq:Lc}
\mathcal L\sum_kc_k\varphi_k=i\sum_k\dot c_k\,\varphi_k .
\end{equation}

\textbf{Student.} The cubic term does mix them, and by repeated action it reaches arbitrarily high $k$. How can a finite sum be enough?

\textbf{Lecturer.} Each action costs a factor $\sqrt\varepsilon$ and raises $k$ by at most three. Fix an integer $N\ge1$ and set
\begin{equation}
f^{(N)}=\sum_{j=0}^{N-1}\varepsilon^{j/2}f_j,\qquad f_0=\varphi_0,\qquad f_j(0)=0\quad(j\ge1).
\end{equation}
With $v_m=V^{(m+2)}(q)/(m+2)!$, the Taylor terms of $R_3(\sqrt\varepsilon\,y)/\varepsilon$ are $\varepsilon^{m/2}v_my^{m+2}$ for $m\ge1$. We cancel equal powers of $\sqrt\varepsilon$ in \eqref{eq:key} by requiring
\begin{equation}\label{eq:hier}
\mathcal Lf_j=\sum_{m=1}^{j}v_m\,y^{m+2}f_{j-m} .
\end{equation}
I claim that a solution is $f_j=\sum_{k=0}^{3j}c_{jk}\varphi_k$. This is true for $j=0$. If it is true below $j$, then by \eqref{eq:rec} the term $m$ on the right contains indices up to $3(j-m)+m+2$, which is at most $3j$ because $m\ge1$. By \eqref{eq:Lc} and orthonormality, \eqref{eq:hier} is then solved by
\begin{equation}\label{eq:cjk}
c_{jk}(t)=-i\sum_{m=1}^{j}\int_0^tv_m\,\langle\varphi_k,\,y^{m+2}f_{j-m}\rangle\,ds,\qquad 0\le k\le3j,
\end{equation}
where the scalar product is antilinear in its first argument. This completes the induction. The $f_j$ do not depend on $\varepsilon$, and $f^{(N)}$ is a combination of the $\varphi_k$ with $k\le3(N-1)$.

\textbf{Student.} Matching powers is a formal procedure. You have not shown that the series converges.

\textbf{Lecturer.} We stop at $N$ terms and apply \eqref{eq:duhamel}, so convergence is not needed. Insert \eqref{eq:hier} in \eqref{eq:key} and collect the terms that multiply a given $f_j$. The contribution of $\varepsilon\mathcal Lf^{(N)}$ removes from $R_3$ the Taylor terms with $1\le m\le N-1-j$. What remains is
\begin{equation}\label{eq:resN}
\varepsilon\mathcal Lf^{(N)}-R_3f^{(N)}=-\sum_{j=0}^{N-1}\varepsilon^{j/2}R_{n_j}f_j,\qquad n_j=N+2-j,
\end{equation}
with every remainder evaluated at $\sqrt\varepsilon\,y$. By \eqref{eq:taylor}, each term carries the same power $\varepsilon^{(j+n_j)/2}=\varepsilon^{1+N/2}$. Hence
\begin{equation}\label{eq:orderN}
\|\psi(t)-Uf^{(N)}(t)\|\le\varepsilon^{N/2}\sum_{j=0}^{N-1}\frac{M_{n_j}}{n_j!}
\int_0^t\big\|\,|y|^{n_j}e^{b\sqrt\varepsilon|y|}f_j\big\|\,ds .
\end{equation}
Since $\varepsilon\le1$, we may replace the exponential by $e^{b|y|}$. The norms remain finite, because each $f_j$ is a polynomial times a Gaussian. The sum then becomes a number $C_N(t)$ independent of $\varepsilon$. So the functions with $k\le3(N-1)$ give an error of at most $C_N(t)\,\varepsilon^{N/2}$, which is $O(\varepsilon^{N/2})$ at fixed $t$.

\textbf{Student.} And how fast does that constant grow? Perhaps more terms buy more time.

\textbf{Lecturer.} Let $t\le t_E$ and $\varepsilon\le K^{-3}$, and write ``const'' for numbers independent of $t$ and $\varepsilon$. By \eqref{eq:rec}, a matrix element of $y^n$ between two given $\varphi_k$ is at most $\mathrm{const}\,|Q|^n$. Induction in \eqref{eq:cjk}, with \eqref{eq:growth} and $3(j-m)+m+2\le3j$, gives $|c_{jk}|\le\mathrm{const}\,e^{3j\lambda t}$.

Solving \eqref{eq:rec} for $\varphi_{k+1}$ shows, again by induction, that $|\varphi_k|\le\mathrm{const}\,(1+|y|/|Q|)^k|\varphi_0|$. Substitute $y=|Q|\xi$ and use the width condition. The norm under the integral in \eqref{eq:orderN} is then at most $\mathrm{const}\,e^{(n_j+3j)\lambda s}$. Since $n_j+3j=N+2+2j\le3N$, integration yields
\begin{equation}\label{eq:uniform}
\|\psi(t)-Uf^{(N)}(t)\|\le\Gamma_N\,\eta^N,
\end{equation}
with $\Gamma_N$ independent of $t$ and $\varepsilon$. In this estimate more terms raise the power of $\eta$, while the time $t_E$ stays the same.

\subsection*{Sharpness}

\textbf{Student.} These are all upper bounds. The Gaussian might be much better than you can prove.

\textbf{Lecturer.} The first correction gives a lower bound. Three applications of \eqref{eq:rec} give
\begin{equation}
y^3\varphi_0=2^{-3/2}\big(3\,Q|Q|^2\varphi_1+\sqrt6\,Q^3\varphi_3\big).
\end{equation}
With $v_1=V'''(q)/6$, equation \eqref{eq:cjk} yields $f_1=c_{11}\varphi_1+c_{13}\varphi_3$, where
\begin{equation}\label{eq:c1}
c_{11}=-\frac{i}{4\sqrt2}\int_0^tV'''(q)\,Q|Q|^2\,ds,\qquad
c_{13}=-\frac{i}{4\sqrt3}\int_0^tV'''(q)\,Q^3\,ds .
\end{equation}
Orthonormality gives $\|f_1\|^2=|c_{11}|^2+|c_{13}|^2$. The case $N=2$ of \eqref{eq:orderN} and the triangle inequality give
\begin{equation}\label{eq:sharp}
\Big|\,\|\psi-\psi_G\|-\sqrt\varepsilon\,\|f_1\|\,\Big|\le C_2(t)\,\varepsilon .
\end{equation}
So the power $\sqrt\varepsilon$ cannot be improved at any time at which $f_1\ne0$.

For the 6, take a barrier top with $V'(0)=0$, $V''(0)=-\lambda^2$ and $V'''(0)\ne0$, and the orbit $q=p=0$. With $Q(0)=1$ and $P(0)=i$ we get $Q=\cosh\lambda t+(i/\lambda)\sinh\lambda t$, which satisfies \eqref{eq:growth} with this $\lambda$. As $t\to\infty$,
\begin{equation}
e^{-3\lambda t}\int_0^tQ^3\,ds\longrightarrow\frac{(1+i/\lambda)^3}{24\lambda}\ne0 .
\end{equation}
Hence $\|f_1\|\ge\gamma e^{3\lambda t}$ at large times, for some $\gamma>0$. By \eqref{eq:uniform} with $N=2$, the error of the Gaussian is then at least $\gamma\eta-\Gamma_2\eta^2$. Fix $\eta<1$ so small that $\Gamma_2\eta\le\gamma/2$. The corresponding time $t=t_E-\ln(1/\eta)/(3\lambda)$ lies below $t_E$ and tends to infinity as $\varepsilon\to0$. At that time the error stays above $\gamma\eta/2$. Under our premises, therefore, the 6 in \eqref{eq:window} cannot be replaced by a smaller number.

\subsection*{A Morse model of the OH stretch}

\textbf{Student.} A vibrating bond does not sit on a barrier, and its $\varepsilon$ is a fixed number. What do the bounds say for an OH stretch?

\textbf{Lecturer.} Model the bond by the potential $D(1-e^{-ad})^2$, where the elongation $d$ ranges over the whole real line and rotation is omitted. Choose $\ell=1/a$, and let $E_*$ be twice $D$. Then
\begin{equation}
V(x)=\tfrac12(1-e^{-x})^2,\qquad \varepsilon=\frac{\hbar a}{\sqrt{\mu E_*}},
\end{equation}
and the unit of time is $a^{-1}\sqrt{\mu/E_*}$. The second premise holds with $b=2$.

For an orbit of energy $E=\tfrac12p^2+V(q)<\tfrac12$, put $X=e^q$ and $\Omega=\sqrt{1-2E}$. Since $V=(1-e^{-x}-V')/2$, we find $\ddot X=(p^2-V')X=1-\Omega^2X$. With initial data $q_0$, $p_0$, the solution is
\begin{equation}\label{eq:X}
X=\Omega^{-2}+\big(e^{q_0}-\Omega^{-2}\big)\cos\Omega t+\frac{p_0e^{q_0}}{\Omega}\sin\Omega t .
\end{equation}
Release the bond from rest at $q_0>0$, and write $\rho=1-e^{-q_0}$. Then $\Omega^2=1-\rho^2$ and
\begin{equation}\label{eq:q}
q(t)=\ln\frac{1+\rho\cos\Omega t}{1-\rho^2} .
\end{equation}
This orbit is bounded, as the third premise demands, and has the period $T=2\pi/\Omega$.

Differentiating \eqref{eq:orbit} with respect to the initial data produces the linear equations in \eqref{eq:QP}. For $Q(0)=1$ and $P(0)=i$ we therefore have $Q=\partial q/\partial q_0+i\,\partial q/\partial p_0$. The real part follows from \eqref{eq:q} with $\partial/\partial q_0=(1-\rho)\,\partial/\partial\rho$ and $d\Omega/d\rho=-\rho/\Omega$. The imaginary part follows from \eqref{eq:X}, where $\partial\Omega/\partial p_0=0$ at $p_0=0$. The result is
\begin{equation}\label{eq:Qmorse}
\begin{aligned}
\mathrm{Re}\,Q&=(1-\rho)\Big[\frac{\cos\Omega t+(\rho^2t/\Omega)\sin\Omega t}{1+\rho\cos\Omega t}+\frac{2\rho}{\Omega^2}\Big],\\
\mathrm{Im}\,Q&=\frac{(1+\rho)\sin\Omega t}{\Omega\,(1+\rho\cos\Omega t)} .
\end{aligned}
\end{equation}

\textbf{Student.} There is no exponential growth in that formula. Have we lost the Ehrenfest time?

\textbf{Lecturer.} The window \eqref{eq:window} remains valid, but \eqref{eq:main} now gives a longer one. Since $1+\rho\cos\Omega t\ge1-\rho$, there is a constant $K'$ with $|Q|\le K'(1+t)$. Under the width condition,
\begin{equation}
\|\psi(t)-\psi_G(t)\|\le\tfrac14\,CK'^3\sqrt\varepsilon\,(1+t)^4 .
\end{equation}
If $\varepsilon^{1/8}t\to0$ as $\varepsilon\to0$, the width condition is eventually met and the error tends to zero.

For numbers we still need $M_3$. The derivative $V'''=e^{-x}-4e^{-2x}$ is a difference of two positive terms, so its modulus is at most the larger of them. On the orbit $e^{-q}\le1+\rho$. Hence \eqref{eq:Mn} holds with $M_3=4(1+\rho)^2$.

Take the masses 16 amu and 1 amu, whose reduced mass is $\mu=0.941$ amu. Assume the round model parameters $D=4.5$ eV and $a=22$ nm$^{-1}$; the results below belong to this model. They give $\varepsilon=0.0489$, $\sqrt\varepsilon=0.221$ and a time unit of 1.50 fs. Choose $\rho=0.2$, which is an initial elongation of 0.101 \AA. Then $M_3=5.76$, and the period is 9.60 fs. Numerical integration of \eqref{eq:c1}, \eqref{eq:B1} and \eqref{eq:B2} along \eqref{eq:q} and \eqref{eq:Qmorse} gives the following values.

\begin{center}
\begin{tabular}{cccccc}
\hline
$t/T$ & time (fs) & $|Q|$ & $\sqrt\varepsilon\,\|f_1\|$ & $B_1$ & $B_2$\\
\hline
$1/8$ & 1.20 & 1.14 & 0.0791 & 0.0942 & 0.663\\
$1/4$ & 2.40 & 1.28 & 0.214 & 0.290 & 1.91\\
$1/2$ & 4.80 & 0.667 & 0.402 & 0.647 & 3.36\\
$1$ & 9.60 & 1 & 0.119 & 1.27 & 6.38\\
\hline
\end{tabular}
\end{center}

The fourth column is the leading term of the error according to \eqref{eq:sharp}. The last two columns are upper bounds at this value of $\varepsilon$.

\textbf{Student.} Two normalised functions are never more than a distance of two apart. Your $B_2$ exceeds that distance at half a period, so by then it says nothing.

\textbf{Lecturer.} Correct. In passing from $B_1$ to $B_2$ we replaced $V'''$ by a single envelope for the whole orbit and for both tails of the packet. The bound $B_1$ keeps the remainder itself, and it is still below two after a full period. It increases with time, so throughout the first quarter period, which lasts 2.40 fs, the error is at most $B_1(T/4)=0.290$. For normalised functions $\mathrm{Re}\langle\psi,\psi_G\rangle=1-\tfrac12\|\psi-\psi_G\|^2$. During that time the Gaussian and the solution of the Morse model therefore satisfy
\begin{equation}
\mathrm{Re}\langle\psi,\psi_G\rangle\ge1-\tfrac12B_1(T/4)^2=0.958 .
\end{equation}